# Half-Filling Fermi Level of a One-Electron Trap in a Magnetic Field

## Problem

A trap in the gate insulator of a transistor with a two-dimensional channel holds either no electron or one. A second electron is kept out by Coulomb repulsion. The empty trap has no spin, and the filled trap has spin 1/2. The trap exchanges electrons with the channel, which has temperature $T$ and Fermi level $\mu$. In a magnetic field $B\ge 0$ the two spin states of the filled trap have energies

$$E_\pm=E_t\pm\Delta,\qquad \Delta=\tfrac12 g\mu_B B .$$

Here $E_t$ is the total energy of the filled trap minus that of the empty trap at $B=0$, each with its surroundings relaxed.

1. At which Fermi level $\mu_{1/2}$ is the mean occupancy 1/2? Examine zero, weak and strong field.
2. How does the answer show up in random telegraph noise?
3. The trap lies 1.5 nm from the channel in a 10 nm CaF$_2$ gate insulator. By how much is the gate voltage of half filling displaced from the voltage at which $\mu=E_t$, at 4.2 K in fields of 0 and 10 T, and at 300 K in zero field?

## A tempting but wrong solution

The field produces two levels, and electrons are fermions, so each level is given a Fermi function and the two are added:

$$\langle n\rangle=\frac{1}{1+e^{(E_+-\mu)/kT}}+\frac{1}{1+e^{(E_--\mu)/kT}} .$$

Let $x=\Delta/kT$, $c=\cosh x$ and $y=e^{(\mu-E_t)/kT}$. Then

$$\langle n\rangle=\frac{ye^{-x}}{1+ye^{-x}}+\frac{ye^{x}}{1+ye^{x}}
=\frac{2cy+2y^2}{1+2cy+y^2},$$

because $e^x+e^{-x}=2c$ and $e^xe^{-x}=1$. Setting this to 1/2 and multiplying out gives $4cy+4y^2=1+2cy+y^2$, or

$$3y^2+2cy-1=0,\qquad y=\frac{-c+\sqrt{c^2+3}}{3}.$$

At zero field $c=1$ and $y=1/3$, so half filling would occur at $\mu=E_t-kT\ln 3$. In a strong field $\sqrt{c^2+3}\approx c+3/(2c)$, hence $y\approx 1/(2c)\approx e^{-x}$ and $\mu\approx E_t-\Delta$. The level settles at the lower Zeeman state, which is sensible and makes the whole solution look sound.

## Where the fault lies

A sum of Fermi functions describes two levels that fill independently. Independence means that both are filled at once with a probability equal to the product of the two functions. At the supposed half filling in zero field each function is 1/4, so the trap would hold two electrons for 1/16 of the time. The problem forbids that state.

The strong-field limit came out right because the upper level is then almost empty, and the forbidden state has almost no weight even in the wrong count. The error is largest where both spin states matter.

Using one Fermi function with energy $E_t$ is no cure. It removes the double occupancy but also counts the two spin states as one, and it gives no offset at all.

## Right solution

### Counting the states

The objects to be weighted are the states of the whole trap. In equilibrium with a reservoir, a state with energy $E$ and $N$ electrons has weight $e^{-(E-\mu N)/kT}$. There are three states:

- empty: weight $1$;
- filled, upper spin state: weight $e^{-(E_t+\Delta-\mu)/kT}=ye^{-x}$;
- filled, lower spin state: weight $e^{-(E_t-\Delta-\mu)/kT}=ye^{x}$.

Their sum is $Z=1+2y\cosh x$, and the occupancy is the filled part of it:

$$f=\frac{2y\cosh x}{1+2y\cosh x}
=\frac{1}{1+\dfrac{e^{(E_t-\mu)/kT}}{2\cosh x}} .$$

Half filling requires the filled and empty weights to be equal, $2y\cosh x=1$. Taking the logarithm,

$$\boxed{\;\mu_{1/2}=E_t-kT\ln\!\left[2\cosh\frac{g\mu_BB}{2kT}\right]\;}$$

At $B=0$ this is $\mu_{1/2}=E_t-kT\ln2$. The trap is half full while the Fermi level is still below $E_t$, because two filled states compete with one empty state. With the Fermi level at $E_t$, the zero-field occupancy is $2/3$.

The formula was tested against a diagonalization of the full four-state trap, double occupancy included at a cost of 3 eV, with the field in a tilted direction. At 4.2, 77 and 300 K and at 0, 3 and 10 T the half-filling levels agreed within $10^{-7}$ meV.

### Weak and strong field

For small $x$, $\cosh x=1+x^2/2+x^4/24+\dots$. With $\ln(1+u)=u-u^2/2+\dots$,

$$\ln\cosh x=\frac{x^2}{2}+\frac{x^4}{24}-\frac12\left(\frac{x^2}{2}\right)^2+\dots=\frac{x^2}{2}-\frac{x^4}{12}+\dots$$

The shift caused by the field alone, at fixed temperature, is therefore

$$\mu_{1/2}(B)-\mu_{1/2}(0)=-kT\ln\cosh x\approx-\frac{\Delta^2}{2kT}.$$

It starts quadratically because one spin state goes down as far as the other goes up, and the linear terms cancel.

For large $x$, write $2\cosh x=e^x(1+e^{-2x})$. Then

$$\mu_{1/2}=E_t-\Delta-kT\ln(1+e^{-2x}).$$

The last term is the offset from the lower Zeeman level. It equals $-kT\ln2$ at $x=0$ and vanishes as $-kTe^{-2x}$ once the upper spin state is out of reach. One filled state then competes with one empty state, and the statistical offset is gone.

### Entropy and magnetic moment

Equal weights mean that $\mu_{1/2}=F_1-F_0$, the free energy of the filled trap minus that of the empty one. Its slopes therefore have a direct meaning. At fixed $B$, $dx/dT=-x/T$, so

$$\frac{d\mu_{1/2}}{dT}=-k\ln(2\cosh x)-kT\tanh x\left(-\frac{x}{T}\right)
=-k\left[\ln(2\cosh x)-x\tanh x\right].$$

The spin probabilities in the filled trap are $p_\pm=e^{\mp x}/(2\cosh x)$. Hence $-\ln p_\pm=\ln(2\cosh x)\pm x$, and the spin entropy is

$$-k\sum p\ln p=k\left[\ln(2\cosh x)+x(p_+-p_-)\right]=k\left[\ln(2\cosh x)-x\tanh x\right].$$

The temperature slope is minus the spin entropy. In the same way, at fixed $T$,

$$\frac{d\mu_{1/2}}{dB}=-\frac{g\mu_B}{2}\tanh x ,$$

which is minus the mean moment along the field. At 4.2 K and 10 T the entropy has fallen from $0.693k$ to $0.165k$, and the moment has reached $0.92\mu_B$.

### Telegraph noise

The trap alternates between empty periods of mean length $\tau_0$ and filled periods of mean length $\tau_1$. Over many cycles it is filled for a fraction $\tau_1/(\tau_0+\tau_1)$ of the time. In equilibrium this fraction is $f$, so

$$\frac{\tau_1}{\tau_0}=\frac{f}{1-f}=2\cosh x\;e^{(\mu-E_t)/kT}.$$

The two mean times are equal at $\mu=\mu_{1/2}$. The two spins may tunnel at different rates, and the spin may flip while the trap is filled. The ratio is unchanged provided all rates obey detailed balance with the one reservoir, since the equilibrium weights are then stationary.

Half filling also maximizes the variance of the occupancy. Because $n$ is 0 or 1, $n^2=n$ and the variance is $f-f^2$, with maximum $1/4$ at $f=1/2$. For a fixed current step $\delta I$, the noise power summed over all frequencies is $\delta I^2f(1-f)$ and peaks there too.

### The other charge transition

Suppose instead that a trap already holding one electron takes a second, at an extra cost $U$. The lower charge state is now the one with spin. Its weight is $2y\cosh x$, and that of the two-electron singlet is $y^2e^{-U/kT}$. Equality gives $y=2\cosh x\,e^{U/kT}$, or

$$\mu=E_t+U+kT\ln(2\cosh x).$$

The spin offset has changed sign. If spin is the only source of an offset, its sign tells which of the two charge states carries the spin.

## From Fermi level to gate voltage

Let the channel be grounded, so that $\mu$ is fixed, and let the gate be at voltage $V$. The channel has electrostatic potential $\phi$, and constant work-function terms are dropped. The potential falls linearly across an insulator of thickness $d$, so at depth $z$ from the channel it is

$$\psi=\phi+\frac zd(V-\phi).$$

The channel charge $en$ per area obeys $en=C_{ox}(V-\phi)$. It also grows with $\phi$, as $e\,dn=C_q\,d\phi$, which defines the quantum capacitance $C_q$. Equating the two changes, $C_q\,d\phi=C_{ox}(dV-d\phi)$, gives $d\phi/dV=C_{ox}/(C_{ox}+C_q)$. The lever arm is then

$$\lambda=\frac{d\psi}{dV}=\frac zd+\left(1-\frac zd\right)\frac{C_{ox}}{C_{ox}+C_q}.$$

A rise $d\psi$ lowers the electron energy $E_t$ by $e\,d\psi$, so $d(\mu-E_t)=e\lambda\,dV$. Measured from the voltage at which $\mu=E_t$, half filling occurs at

$$\delta V=\frac{\mu_{1/2}-E_t}{e\lambda}.$$

For a parabolic band with constant density of states $D$,

$$n=DkT\ln(1+e^{e\phi/kT}),\qquad C_q=e\frac{dn}{d\phi}=\frac{e^2D}{1+e^{-e\phi/kT}} .$$

With $\eta=n/(DkT)$ the first relation gives $e^{e\phi/kT}=e^\eta-1$, and the second becomes $C_q=e^2D(1-e^{-\eta})$.

## Numbers for the device

The parameters are rough typical values: relative permittivity 7, channel mass $0.5m_0$, fourfold spin and valley degeneracy, density $5\times10^{12}$ cm$^{-2}$ and $g=2$. The field lies in the plane of the channel, so no Landau levels form. These values give $n/D=12.0$ meV and $C_{ox}=0.620$ µF/cm$^2$.

At 4.2 K, $kT=0.3619$ meV. The zero-field offset is $-0.3619\times0.6931=-0.251$ meV, whereas the wrong count would give $-0.398$ meV. At 10 T, $\Delta=0.579$ meV and $x=1.599$, so $2\cosh x=5.15$ and the offset is $-0.3619\times\ln5.15=-0.593$ meV.

| $B$ (T) | $x$ | $\mu_{1/2}-E_t$ (meV) | from lower level (meV) |
|---|---|---|---|
| 0 | 0 | −0.251 | −0.251 |
| 2 | 0.320 | −0.269 | −0.153 |
| 5 | 0.800 | −0.356 | −0.067 |
| 10 | 1.599 | −0.593 | −0.015 |
| 15 | 2.399 | −0.871 | −0.003 |

The first 2 T move the half-filling level by 0.018 meV, although each spin state has moved by 0.116 meV. This is the quadratic start. Between 10 and 15 T the level moves by 0.278 meV, close to the 0.289 meV of the lower spin state.

At 4.2 K, $C_q=66.9$ µF/cm$^2$ and

$$\lambda=0.15+0.85\times\frac{0.620}{0.620+66.9}=0.158 .$$

The gate offset is $-0.251/0.158=-1.59$ mV at zero field and $-3.76$ mV at 10 T. At 300 K the offset in energy is $-17.9$ meV. With $C_q=24.8$ µF/cm$^2$ the lever arm is 0.171, and the gate offset is $-105$ mV. Here $\lambda$ is taken at the stated density. A change of 105 mV is about 8 % of the 1.29 V across the insulator, so the density changes by about 8 % and the linear conversion is fair.

These gate values hold for channel electrons that do not interact with one another. Exchange lowers the energy cost of adding electrons to the channel. A first-order estimate for equal filling of the four spin and valley states, with screening by the gate, a monolayer screening length of 4 nm and a permittivity between 1 and 7 above the channel, gives $\lambda\approx0.14$ to 0.15 at 4.2 K and 0.15 to 0.16 at 300 K. The gate offsets then grow by roughly 10 %, while the offsets in energy stay the same. At 4.2 K, however, the same estimate makes equal filling unstable against spin polarization and gives a lower energy when only one of the four states is filled, and $\lambda$ is then 0.15 to 0.16, close to the value without interactions. The estimate leaves out correlation, so it cannot settle which filling occurs, and the gate offsets at 4.2 K are uncertain by about 10 %.

**Can the offset be seen?** The occupancy can be rewritten as $f=1/[1+e^{(\mu_{1/2}-\mu)/kT}]$, a Fermi function displaced as a whole. Its width from $f=0.1$ to $f=0.9$ is $2kT\ln9=1.59$ meV, or 10.1 mV on the gate, several times the zero-field offset. The width is not the main obstacle, since a centre can be located more finely than a width. The obstacle is that the shape is the same with or without spin, so an unknown $E_t$ absorbs the offset. If only the occupancy is measured, a change of temperature or field is needed. From 0 to 10 T at 4.2 K the centre moves by $-3.76+1.59=-2.17$ mV, provided the field does not move the voltage at which $\mu=E_t$. That holds for non-interacting channel electrons with both spins present, and it can fail otherwise (see "Spin in the channel" below). (That 1.59 appears both as a width in meV and as an offset in mV is a coincidence of this lever arm.)

At 300 K the same 10 T shifts the level by $-6.5$ µeV, against a $kT$ of 25.9 meV. The field test belongs to low temperature.

## When the result fails

**Finite repulsion.** At $B=0$, add the two-electron state with weight $wy^2$, where $w=e^{-U/kT}$. The condition $\langle n\rangle=1/2$ reads

$$\frac{2y+2wy^2}{1+2y+wy^2}=\frac12\quad\Rightarrow\quad 2y+3wy^2=1 .$$

For $w=1$ this returns the wrong count, $y=1/3$; for $w\to0$ it returns $y=1/2$. The offset changes by 1 % when $U=1.7$ meV at 4.2 K, or 121 meV at 300 K. The Coulomb estimate $e^2/(4\pi\epsilon_0\epsilon_rr)$ with $r=0.5$ nm is 411 meV, so double occupancy is negligible here. Lattice relaxation can reduce $U$. If $U$ becomes negative the model fails: the one-electron state is lowest only if $E_t-\mu<0$ and $E_t-\mu+U>0$, which requires $U>0$.

**Lattice entropy.** Since $\mu_{1/2}=F_1-F_0$, vibrations count as well as spin. A mode of energy $\hbar\omega$ has thermal partition sum $1/(1-e^{-\hbar\omega/kT})$, its zero-point energy being part of $E_t$. If $M$ equal modes change to $\hbar\omega'$ on capture, $\mu_{1/2}$ gains

$$MkT\ln\frac{1-e^{-\hbar\omega'/kT}}{1-e^{-\hbar\omega/kT}} .$$

For three modes of 30 meV that soften by 10 %, an assumed case, this is $-4.5$ meV at 300 K, a quarter of the spin offset. At 4.2 K it is negligible, because the modes are frozen.

**Spin in the channel.** The channel electrons are split by the field too. In a cold channel with both spins present, each spin has density of states $D/2$, and $n=\tfrac D2[(\varepsilon_F+\Delta)+(\varepsilon_F-\Delta)]=D\varepsilon_F$. At fixed density the Fermi energy $\varepsilon_F$, measured from the zero-field band edge, does not move. This is a result for non-interacting electrons. If exchange leaves only one of the four states filled, as the first-order estimate allows, $\varepsilon_F$ follows that state down: at 10 T in plane, with $g=2$, by 0.58 meV without spin–orbit splitting and by 0.11 meV for a splitting of 3 meV. The centre of the filling step then moves by about $+0.9$ mV or $-1.6$ mV instead of $-2.17$ mV, so the field response of the channel must be known before the field test is read. At 300 K the channel is no longer degenerate, and with $g=2$ there as well $\varepsilon_F$ falls by 4.1 µeV at 10 T. As $\mu$ is fixed, the band edge and the trap level rise together by that amount, which supplies 63 % of the trap's 6.5 µeV shift without any change of gate field. These figures too leave out interactions; the first-order exchange estimate raises the fall of $\varepsilon_F$ to about 25 µeV or more, several times the trap's shift.

**Orbital shifts.** The term $e^2A^2/2m$ raises a trap state of radius 0.5 nm by about 0.4 µeV at 10 T, and a channel layer of rms thickness 0.2 nm by 0.7 µeV. The field shift at 4.2 K is 342 µeV.

**Tunnelling.** With a 2.5 eV barrier, the free-electron mass and an attempt time of $10^{-13}$ s, the elastic tunnel time is about 2 ms. The corresponding level width, $3\times10^{-10}$ meV, is far below $kT$. The gate must be swept slowly compared with the actual exchange time, which lattice relaxation can make much longer.

## Beside real devices

CaF$_2$ has been used as a gate insulator under atomically thin MoS$_2$, in films as thin as about 2 nm, so the 10 nm assumed here is thick. In a 2 nm film a trap 1.5 nm from the channel would be 0.5 nm from the gate and would exchange electrons mainly with the gate, whose Fermi level then governs the filling. In the 10 nm film the field is 1.3 MV/cm, well below a rough breakdown field of 10 MV/cm, and direct tunnelling through the ideal barrier is negligible. Leakage through other defects is not covered by that estimate.

The fourfold degeneracy is also idealized, since spin–orbit coupling splits the conduction-band edge of monolayer MoS$_2$ by a few meV. Without interactions between the electrons, all four states are still occupied at the assumed density and 4.2 K, and $C_q$ is unchanged. A splitting above $2n/D=24$ meV would then be needed to leave two of them empty. Exchange favours unequal filling and lowers that threshold; in the first-order estimate used above, no splitting is needed at all. With two states empty, and interactions otherwise left out, $C_q$ at 4.2 K would halve, $\lambda$ would rise to 0.165, and the zero-field gate offset would shrink by about 5 %, to $-1.52$ mV. At room temperature the more serious assumption is a temperature-independent $E_t$. The softening considered above would change the offset from $-17.9$ to $-22.4$ meV, so a measured temperature slope cannot be assigned to spin alone unless the lattice part is known. In a gate sweep the channel matters as well. Without interactions, its Fermi energy at fixed density, measured from the band edge, falls on warming, and this moves the voltage at which $\mu=E_t$. If that voltage corresponds to the stated density at 4.2 K, it is about 125 mV higher at 300 K, for a fixed $E_t$ relative to the band edge at zero insulator field. Exchange weakens on warming and cancels much of this shift: for equal filling of the four states, the first-order estimate leaves roughly 0 to 50 mV, depending on the dielectric above the channel. The channel's part is therefore uncertain by an amount comparable with the spin offset, and it must be determined separately before a spin offset is read from the gate voltage.

## Values computed for the example and the checks

```
g-factor: 2.0
Bohr magneton: 0.05788 meV/T
kT at 4.2 K: 0.3619 meV; at 300 K: 25.852 meV
At 4.2 K: B (T), Delta (meV), x=Delta/kT, mu_half-E_t (meV),
  field-only part (meV), offset from lower Zeeman level (meV)
   0.0 0.0000 0.0000 -0.2509 0.0000 -0.2509
   2.0 0.1158 0.3199 -0.2691 -0.0182 -0.1533
   5.0 0.2894 0.7997 -0.3560 -0.1051 -0.0666
  10.0 0.5788 1.5993 -0.5933 -0.3424 -0.0145
  15.0 0.8683 2.3990 -0.8712 -0.6204 -0.0030
mu_half-E_t, 300 K, 0 T: -17.919 meV
field-only part, 300 K, 10 T: -6.48 ueV
occupancy at mu=E_t, 0 T: 0.6667
occupancy at mu=E_t, 4.2 K, 10 T: 0.8374
offset if U=0, 4.2 K, 0 T: -0.3976 meV
10-90 % filling width, 4.2 K: 1.590 meV
spin entropy, 4.2 K, 10 T: 0.1654 k (ln 2 = 0.6931)
mean moment, 4.2 K, 10 T: 0.9216 muB
insulator: 10 nm, trap depth 1.5 nm, eps_r 7
channel: mass 0.5 m0, degeneracy 4, density 5.0e+12 cm^-2
channel filling n/D: 11.97 meV
C_ox: 0.620 uF/cm2
C_q at 4.2 K: 66.9 uF/cm2; lever arm 0.1578
  gate offset, 0 T: -1.590 mV
C_q at 300.0 K: 24.8 uF/cm2; lever arm 0.1707
  gate offset, 0 T: -104.962 mV
gate offset, 4.2 K, 10 T: -3.760 mV
10-90 % gate width, 4.2 K: 10.08 mV
estimated U (radius 0.5 nm): 411 meV
U for 1 % change: 1.69 meV (4.2 K), 121 meV (300 K)
double-occupancy error, 300 K: -2.4e-06 meV
vibrations: 3 modes, 30 meV, softened 10 %
  shift: -4.48 meV (300 K), -4e-33 meV (4.2 K)
channel Fermi shift, 10 T: -2e-15 meV (4.2 K)
  and -4.08 ueV (300 K)
diamagnetic shift, 10 T: trap 0.37 ueV, layer 0.70 ueV
change for g + 0.01, 4.2 K, 10 T: -2.67 ueV
barrier 2.5 eV, tunnel mass 1 m0, attempt time 1e-13 s
elastic tunnel time of trap: 2.2 ms
level width hbar/time: 3.0e-10 meV
insulator field: 1.29 MV/cm (rough breakdown 10 MV/cm)
direct gate leakage: 4e-54 A/cm2
```
